# Direct spin-lattice relaxation of Kramers and non-Kramers doublets: test program

```python
# Direct (one-phonon) spin-lattice relaxation of a crystal-field doublet |a>,|b>.
# Result: 1/T1 = w^3 coth(hbar w/2kT) [AL/vl^5 + AT/vt^5] / (2 pi hbar rho),
#   AL = (|tr S|^2 + 2 S:S*)/15,  AT = (3 S:S* - |tr S|^2)/15 + |N|^2/6,
#   S_ij = <a|V_ij|b> (strain coupling), N = <a|-i[J,Hcf]|b> (lattice rotation).
# Time reversal Theta = exp(-i pi Jy) K. Time-even V has no element between Kramers
# partners; in a field M = 2<a|V R Z|b>, Z = gJ muB B.J, R = sum |n><n|/(E0-En).
# Hence, if w ~ B and the leading element (<a|V|b> at B = 0 for non-Kramers, M for Kramers)
# is nonzero, 1/T1 ~ B^2 T (non-Kramers), B^4 T (Kramers) for hbar w << kT; B^3, B^5 at low T.
# Model V_ij = G Q_ij, Q_ij = {Ji,Jj}/2 - delta_ij J(J+1)/3. Spin energies in cm^-1.
import numpy as np
from numpy.linalg import eigh, matrix_power as mp, svd, norm
from scipy.linalg import expm
from scipy import constants as sc

rng = np.random.default_rng(7)
hbar, kB = sc.hbar, sc.k
cm = sc.h*sc.c*100.0
muB = sc.physical_constants['Bohr magneton'][0]/cm
G, rho, vl, vt, B0, T0 = 50.0, 3000.0, 5000.0, 3000.0, 0.2, 2.0

def jops(J):
    m = np.arange(J, -J-1, -1.0)
    Jp = np.diag(np.sqrt(J*(J+1) - m[1:]*(m[1:]+1)), 1).astype(complex)
    return [(Jp+Jp.T)/2, (Jp-Jp.T)/2j, np.diag(m).astype(complex)], Jp
def urev(J): return expm(-1j*np.pi*jops(J)[0][1])
def rev_op(U, A): return U @ A.conj() @ U.conj().T
def rand_op(U, tau):
    X = rng.normal(size=U.shape) + 1j*rng.normal(size=U.shape)
    X = X + X.conj().T
    return (X + tau*rev_op(U, X))/2
def rand_vec(n):
    v = rng.normal(size=n) + 1j*rng.normal(size=n)
    return v/norm(v)
def lande(L, S, J): return 1.5 + (S*(S+1) - L*(L+1))/(2*J*(J+1))
def el(a, A, b): return a.conj() @ A @ b

class Ion:
    def __init__(s, J, gJ, B20, k, Bkk, dist=0.0):
        s.J, s.Jp = jops(J); s.gJ = gJ; s.U = urev(J); one = np.eye(len(s.Jp))
        s.H = (B20*(3*s.J[2]@s.J[2] - J*(J+1)*one) + Bkk*(mp(s.Jp, k)+mp(s.Jp.T, k))/2
               + dist*(s.J[0]@s.J[0] - s.J[1]@s.J[1]))
        s.V = [[G*((x@y+y@x)/2 - (i == j)*J*(J+1)/3*one) for j, y in enumerate(s.J)]
               for i, x in enumerate(s.J)]
        s.R = [-1j*(x@s.H - s.H@x) for x in s.J]
def amps(a, b, V, R):
    return (np.array([[el(a, X, b) for X in r] for r in V]), np.array([el(a, X, b) for X in R]))
def parts(dE, SS, tr2, NN, T):
    w = dE*cm/hbar
    pre = w**3/np.tanh(hbar*w/(2*kB*T))/(2*np.pi*hbar*rho)*cm**2
    return pre*np.array([(tr2+2*SS)/15/vl**5, (3*SS-tr2)/15/vt**5, NN/6/vt**5])
def parts_SN(dE, S, N, T):
    return parts(dE, np.sum(abs(S)**2), abs(np.trace(S))**2, np.sum(abs(N)**2), T)
def exact(ion, Bv, V=None, R=None):
    E, v = eigh(ion.H + ion.gJ*muB*sum(b*x for b, x in zip(Bv, ion.J)))
    return (E[1]-E[0],) + amps(v[:, 0], v[:, 1], V or ion.V, R or ion.R)
def rate(ion, Bv, T, **k): return parts_SN(*exact(ion, Bv, **k), T).sum()
def slope(f, x): return np.log(f(x*1.01)/f(x/1.01))/(2*np.log(1.01))

K = Ion(2.5, lande(3, .5, 2.5), -5.0, 4, 1.0)
NK = Ion(4.0, lande(5, 1, 4), -3.0, 6, 0.01)

# Theta^2, parities of the physical operators
Us = np.eye(1)
for n in range(1, 5):
    Us = np.kron(Us, urev(0.5))
    assert np.allclose(Us @ Us.conj(), (-1)**n*np.eye(2**n))
for ion in (K, NK):
    assert all(np.allclose(rev_op(ion.U, x), -x) for x in ion.J)
    assert all(np.allclose(rev_op(ion.U, x), x) for x in [ion.H]+ion.R+sum(ion.V, []))
# selection lemma and structure of a time-reversal invariant two-dimensional space
for J in (2.5, 3.0, 3.5, 4.0):
    U = urev(J); eta = (-1)**int(round(2*J)); a = rand_vec(len(U)); ta = U @ a.conj()
    assert np.allclose(U @ U.conj(), eta*np.eye(len(U)))
    for tau in (1, -1):
        A = rand_op(U, tau)
        assert abs(el(ta, A, ta) - tau*el(a, A, a)) < 1e-11
        assert abs(el(a, A, ta)) < 1e-11 if tau*eta < 0 else abs(el(a, A, ta)) > 1e-3
    P = np.linalg.qr(np.array([a, ta]).T)[0]
    pj = [P.conj().T @ x @ P for x in jops(J)[0]]
    sv = svd(np.array([x.ravel() for x in pj]), compute_uv=False)
    w2 = eigh(pj[2])[1]
    pv = w2.conj().T @ P.conj().T @ rand_op(U, 1) @ P @ w2
    assert abs(pv[0, 0] - pv[1, 1]) < 1e-11
    if eta > 0: assert sv[1] < 1e-11 and abs(pv[0, 1]) > 1e-3
    else: assert sv[2] > 1e-3 and abs(pv[0, 1]) < 1e-11

# Kramers ion without any point symmetry: first-order formula against diagonalization
Jv = jops(3.5)[0]; U = urev(3.5); H = rand_op(U, 1); V = rand_op(U, 1)
E, v = eigh(H); assert np.allclose(E[0::2], E[1::2], atol=1e-11)
Z = 0.48*Jv[0] + 0.6*Jv[1] + 0.64*Jv[2]
P = v[:, :2] @ eigh(v[:, :2].conj().T @ Z @ v[:, :2])[1]
a, b = P[:, 0], P[:, 1]
R = v[:, 2:] @ np.diag(1/(E[0]-E[2:])) @ v[:, 2:].conj().T
assert abs(el(a, V, b)) < 1e-11 and abs(el(a, Z@R@Z, b)) < 1e-10
assert abs(el(a, V@R@Z, b) - el(a, Z@R@V, b)) < 1e-10 and abs(el(a, V@R@Z, b)) > 1e-3
def dev(z):
    u = eigh(H + z*Z)[1]
    return abs(el(u[:, 0], V, u[:, 1]))**2/abs(2*z*el(a, V@R@Z, b))**2 - 1
zt = 0.003*(E[2]-E[0])
assert abs(dev(zt)) < 1e-2 and abs(dev(zt)/dev(zt/2) - 4) < 0.05

# phonon factor: explicit sum over box modes, polarizations from the elastic matrix
dE = 0.5; w0 = dE*cm/hbar; L = 2*np.pi*40*vt/w0; sig = 0.02*w0
S = rng.normal(size=(3, 3)) + 1j*rng.normal(size=(3, 3)); S = S + S.T
N = 2*(rng.normal(size=3) + 1j*rng.normal(size=3))
g1 = np.arange(-45, 46.0)
n3 = np.stack(np.meshgrid(g1, g1, g1, indexing='ij'), -1).reshape(-1, 3)
r = norm(n3, axis=1)
q = 2*np.pi/L*n3[(abs(r-40) < 4.5) | (abs(r-40*vt/vl) < 2.7)]
D = vt**2*np.sum(q*q, 1)[:, None, None]*np.eye(3) + (vl**2-vt**2)*q[:, :, None]*q[:, None, :]
wsq, e = eigh(D); w = np.sqrt(wsq)
c = cm*np.einsum('kb,kbs->ks', q @ S + 0.5*np.cross(N, q), e)
nb = 1/np.expm1(hbar*w/(kB*T0))
delta = np.exp(-(w-w0)**2/(2*sig**2))/(np.sqrt(2*np.pi)*sig*hbar)
Wm = (2*np.pi/hbar*hbar/(2*rho*L**3*w)*abs(c)**2*(2*nb+1)*delta).sum(0)
pf = parts_SN(dE, S, N, T0)
boxL, boxT = Wm[2]/pf[0], (Wm[0]+Wm[1])/(pf[1]+pf[2])
assert abs(boxL-1) < 3e-3 and abs(boxT-1) < 3e-3   # line width and finite box

# golden rule: exact decay into a bath with omega^3 spectral density
Gam, dw = 0.002, 2/800; wk = (np.arange(800)+0.5)*dw
Hb = np.diag(np.r_[1.0, wk]); Hb[0, 1:] = Hb[1:, 0] = np.sqrt(Gam/(2*np.pi)*wk**3*dw)
Eb, vb = eigh(Hb)
surv = lambda t: abs(np.sum(vb[0]**2*np.exp(-1j*Eb*t)))**2
ww = np.log(surv(100)/surv(1000))/900/Gam
assert abs(ww-1) < 0.02                             # level shift is of order Gam
# thermal factor from oscillator traces and the rate equation
x = 0.4; an = np.diag(np.sqrt(np.arange(1, 300.0)), 1); p = np.exp(-x*np.arange(300)); p /= p.sum()
up, dn = p @ np.diag(an.T@an), p @ np.diag(an@an.T)
pt = lambda t: expm(np.array([[-up, dn], [up, -dn]])*t) @ np.array([0.5, 0.5])
assert abs(pt(20)[1]/pt(20)[0] - np.exp(-x)) < 1e-9
assert abs(np.log((pt(0.1)-pt(20))[1]/(pt(0.3)-pt(20))[1])/0.2 - 1/np.tanh(x/2)) < 1e-7

# exponents from full diagonalization, oblique field
nh = np.array([0.58, 0.27, 0.766]); nh /= norm(nh); zh = np.array([0, 0, 1.0])
sl = {}
for nm, ion, hi in (('non-Kramers', NK, 2), ('Kramers', K, 4)):
    sl[nm] = [slope(lambda B: rate(ion, B*nh, 10.0), 0.02), slope(lambda T: rate(ion, .02*nh, T), 10.0),
              slope(lambda B: rate(ion, B*nh, .005), 0.3), slope(lambda T: rate(ion, .3*nh, T), .005)]
    assert np.allclose(sl[nm][:2], [hi, 1], atol=1e-3) and np.allclose(sl[nm][2:], [hi+1, 0], atol=1e-2)
O = 0*K.H
odd = slope(lambda B: rate(K, B*nh, 10.0, V=[[O, O, G*K.J[0]], [O, O, O], [G*K.J[0], O, O]], R=[O]*3), 0.02)
perp = slope(lambda B: rate(NK, [B, 0, 0], 10.0), 0.05)
assert abs(odd-2) < 1e-3 and abs(perp-4) < 1e-2

# worked example, field along z: closed forms against diagonalization
def block(ion, i, j):
    Eb, u = eigh(ion.H[np.ix_([i, j], [i, j])].real)
    assert abs(Eb[0] - eigh(ion.H)[0][0]) < 1e-10
    return np.arctan(u[1, 0]/u[0, 0]), Eb[1]-Eb[0]
al, DK = block(K, 0, 4); ga, _ = block(NK, 0, 6)
zK = K.gJ*muB*B0
gK, gN = K.gJ*(1+4*np.cos(2*al)), 2*NK.gJ*(1+3*np.cos(2*ga))
SK, NNK = 320*G**2*np.sin(2*al)**2*(zK/DK)**2, 10*zK**2*np.sin(4*al)**2
SN = 28*G**2*np.sin(2*ga)**2
res = {}
for nm, ion, g, SS, NN in (('Kramers', K, gK, SK, NNK), ('non-Kramers', NK, gN, SN, 0.0)):
    d, S, N = exact(ion, B0*zh)
    assert abs(d/(g*muB*B0)-1) < 1e-3 and abs(np.sum(abs(S)**2)/SS-1) < 1e-3
    assert abs(np.sum(abs(N)**2)-NN) < 1e-3*NN + 1e-16 and abs(np.trace(S)) < 1e-10
    w = g*muB*B0*cm/hbar; xx = hbar*w/(2*kB*T0)
    hiT = kB*T0*w**2/(np.pi*hbar**2*rho)*cm**2*(2*SS/15/vl**5 + (SS/5+NN/6)/vt**5)
    ex = parts_SN(d, S, N, T0)
    assert abs(ex.sum()/hiT - 1 - xx**2/3) < 1e-3
    res[nm] = (g, g*muB*B0, w, xx, SS, NN, ex, hiT)
# zero-field splitting of the non-Kramers doublet
dist = 0.01; ND = Ion(4.0, NK.gJ, -3.0, 6, 0.01, dist)
D0 = np.sqrt(112)*dist*abs(np.sin(2*ga)); Bc = D0/(gN*muB); dc = np.hypot(gN*muB*Bc, D0)
fz = parts(dc, SN/2*(1+(gN*muB*Bc/dc)**2), 0, 0, T0).sum()
assert abs(rate(ND, Bc*zh, T0)/fz - 1) < 1e-2      # admixture of order dist/gap
low = slope(lambda B: rate(ND, B*zh, T0), 5e-4); assert abs(low) < 0.02
# hyperfine coupling A J.I, I = 1/2
xh = 0.005; I = jops(0.5)[0]; e2 = np.eye(2)
Eh, vh = eigh(np.kron(K.H + zK*K.J[2], e2) + xh*zK*sum(np.kron(j, i) for j, i in zip(K.J, I)))
mz = [el(vh[:, i], np.kron(np.eye(6), I[2]), vh[:, i]).real for i in range(4)]
Wh = {}
for s in (1, -1):
    i = [k for k in (0, 1) if mz[k]*s > 0][0]; j = [k for k in (2, 3) if mz[k]*s > 0][0]
    Wh[s] = parts_SN(Eh[j]-Eh[i], *amps(vh[:, i], vh[:, j], [[np.kron(X, e2) for X in r_] for r_ in K.V],
                                        [np.kron(X, e2) for X in K.R]), 20.0).sum()
asym = (Wh[1]-Wh[-1])/(Wh[1]+Wh[-1]); assert abs(asym/(2*xh)-1) < 0.03

print(f"G = {G:.0f} cm^-1, rho = {rho:.0f} kg/m^3, vl = {vl:.0f} m/s, vt = {vt:.0f} m/s")
print(f"B = {B0} T along z, T = {T0} K, muB = {muB:.5f} cm^-1/T, kT = {kB*T0/cm:.4f} cm^-1")
print("Kramers: J = 5/2, B20 = -5 cm^-1, B44 = 1 cm^-1, gJ = %.5f" % K.gJ)
print("  levels (cm^-1):", np.round(eigh(K.H)[0]-eigh(K.H)[0][0], 2))
print(f"  alpha = {np.degrees(al):.3f} deg, cos2a = {np.cos(2*al):.5f}, sin2a = {np.sin(2*al):.5f}")
print(f"  Delta = {DK:.3f} cm^-1, z = {zK:.5f} cm^-1, z/Delta = {zK/DK:.4e}")
print("non-Kramers: J = 4, B20 = -3 cm^-1, B66 = 0.01 cm^-1, gJ = %.5f" % NK.gJ)
print("  levels (cm^-1):", np.round(eigh(NK.H)[0]-eigh(NK.H)[0][0], 2))
print(f"  gamma = {np.degrees(ga):.3f} deg, cos2g = {np.cos(2*ga):.5f}, sin2g = {np.sin(2*ga):.5f}")
for nm, pw in (('Kramers', 4), ('non-Kramers', 2)):
    g, d, w, xx, SS, NN, ex, hiT = res[nm]
    print(f"{nm}: g_par = {g:.4f}, hbar w = {d:.4f} cm^-1 ({w/2e9/np.pi:.2f} GHz)")
    print(f"  w = {w:.4e} rad/s, hbar w/2kT = {xx:.4f}, transverse wavelength = {2e9*np.pi*vt/w:.0f} nm")
    print(f"  S:S* = {SS:.5g} cm^-2, |N|^2 = {NN:.4g} cm^-2")
    print(f"  AL = {2*SS/15:.4g} cm^-2, AT = {SS/5+NN/6:.4g} cm^-2")
    print(f"  rate parts L, T strain, T rotation = {ex[0]:.4g}, {ex[1]:.4g}, {ex[2]:.3g} s^-1")
    print(f"  1/T1 full = {ex.sum():.5g} s^-1, T1 = {1/ex.sum():.4g} s")
    print(f"  1/T1 high-T form = {hiT:.5g} s^-1, coefficient = {hiT/B0**pw/T0:.5g} s^-1 T^-{pw} K^-1")
    print("  exponents B,T (0.02 T, 10 K); B,T (0.3 T, 5 mK): %.4f %.4f; %.4f %.4f" % tuple(sl[nm]))
print(f"rate ratio Kramers/non-Kramers = {res['Kramers'][6].sum()/res['non-Kramers'][6].sum():.3e}")
print(f"rotation share of Kramers rate = {100*res['Kramers'][6][2]/res['Kramers'][6].sum():.1f} %")
print(f"B exponent, Kramers with time-odd coupling = {odd:.4f}")
print(f"B exponent, non-Kramers with B perpendicular = {perp:.4f}")
print(f"distortion {dist} cm^-1: Delta0 = {D0:.4f} cm^-1, crossover field = {1e3*Bc:.2f} mT")
print(f"  rate there: formula {fz:.4g} s^-1, full {rate(ND, Bc*zh, T0):.4g} s^-1; exponent at 0.5 mT = {low:.4f}")
print(f"hyperfine A/z = {xh}, 20 K: rate asymmetry = {asym:.5f}, first order 2A/z = {2*xh:.5f}")
print(f"box sum / formula: longitudinal {boxL:.4f}, transverse {boxT:.4f}")
print(f"exact decay / golden rule = {ww:.4f}")
print(f"first-order error ratio on halving B = {dev(zt)/dev(zt/2):.3f}")
print("tests ok")
```

Running it gives:

```
G = 50 cm^-1, rho = 3000 kg/m^3, vl = 5000 m/s, vt = 3000 m/s
B = 0.2 T along z, T = 2.0 K, muB = 0.46686 cm^-1/T, kT = 1.3901 cm^-1
Kramers: J = 5/2, B20 = -5 cm^-1, B44 = 1 cm^-1, gJ = 0.85714
  levels (cm^-1): [  0.     0.    80.5   80.5  100.25 100.25]
  alpha = -20.905 deg, cos2a = 0.74536, sin2a = -0.66667
  Delta = 80.498 cm^-1, z = 0.08003 cm^-1, z/Delta = 9.9423e-04
non-Kramers: J = 4, B20 = -3 cm^-1, B66 = 0.01 cm^-1, gJ = 0.80000
  levels (cm^-1): [  0.     0.    41.06  91.46 114.52 114.52 138.26 138.26 147.26]
  gamma = -9.716 deg, cos2g = 0.94304, sin2g = -0.33267
Kramers: g_par = 3.4126, hbar w = 0.3186 cm^-1 (9.55 GHz)
  w = 6.0022e+10 rad/s, hbar w/2kT = 0.1146, transverse wavelength = 314 nm
  S:S* = 0.35146 cm^-2, |N|^2 = 0.06326 cm^-2
  AL = 0.04686 cm^-2, AT = 0.08084 cm^-2
  rate parts L, T strain, T rotation = 0.005641, 0.1088, 0.0163 s^-1
  1/T1 full = 0.13077 s^-1, T1 = 7.647 s
  1/T1 high-T form = 0.1302 s^-1, coefficient = 40.688 s^-1 T^-4 K^-1
  exponents B,T (0.02 T, 10 K); B,T (0.3 T, 5 mK): 4.0000 1.0000; 5.0000 0.0000
non-Kramers: g_par = 6.1266, hbar w = 0.5721 cm^-1 (17.15 GHz)
  w = 1.0776e+11 rad/s, hbar w/2kT = 0.2058, transverse wavelength = 175 nm
  S:S* = 7747 cm^-2, |N|^2 = 0 cm^-2
  AL = 1033 cm^-2, AT = 1549 cm^-2
  rate parts L, T strain, T rotation = 404.6, 7805, 0 s^-1
  1/T1 full = 8209.5 s^-1, T1 = 0.0001218 s
  1/T1 high-T form = 8095.3 s^-1, coefficient = 1.0119e+05 s^-1 T^-2 K^-1
  exponents B,T (0.02 T, 10 K); B,T (0.3 T, 5 mK): 2.0000 1.0000; 3.0001 0.0000
rate ratio Kramers/non-Kramers = 1.593e-05
rotation share of Kramers rate = 12.5 %
B exponent, Kramers with time-odd coupling = 2.0000
B exponent, non-Kramers with B perpendicular = 4.0001
distortion 0.01 cm^-1: Delta0 = 0.0352 cm^-1, crossover field = 12.31 mT
  rate there: formula 46 s^-1, full 46 s^-1; exponent at 0.5 mT = 0.0066
hyperfine A/z = 0.005, 20 K: rate asymmetry = 0.01000, first order 2A/z = 0.01000
box sum / formula: longitudinal 1.0004, transverse 1.0004
exact decay / golden rule = 0.9924
first-order error ratio on halving B = 4.000
tests ok
```
